# Is the bottom of a deep hole always coated thinnest?: verification in Python

```python
"""Direct flux in a circular hole with unit sticking.

Result under test: with aspect ratio a = depth/diameter and an isotropic gas
at the opening, mean bottom flux / adjoining wall flux = 2 sqrt(1+a^2) -> 2a,
and the ratio at the corner itself is a + sqrt(1+a^2).
Lengths are in hole diameters unless a name says nm; fluxes are in units of
the flux crossing the opening; areas are in units of the opening area.
s = sticking probability, theta = fraction of surface sites covered.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def disc_factor(x):
    """Mean flux on a disc at depth x from an equal coaxial disc."""
    return 1.0 / (np.sqrt(1 + x * x) + x) ** 2


def wall_flux(x):
    """Direct flux on the wall at depth x."""
    return disc_factor(x) / (2 * np.sqrt(1 + x * x))


nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = (nodes + 1) / 2, weights / 2
azimuth = 2 * np.pi * np.arange(96) / 96


def flux_by_quadrature(offset, depth, normal_x, normal_z):
    """Integrate the cosine law over the opening (radius 1/2)."""
    rho = 0.5 * nodes[:, None]
    vx = rho * np.cos(azimuth) - offset
    vy = rho * np.sin(azimuth)
    dist2 = vx**2 + vy**2 + depth**2
    kernel = depth * (vx * normal_x + depth * normal_z) / (np.pi * dist2**2)
    ring_weight = 0.5 * weights[:, None] * rho * 2 * np.pi / len(azimuth)
    return np.sum(kernel * ring_weight)


# Direct fluxes and both ratios against the defining integral
for depth in (0.5, 1.0, 5.0, 20.0):
    root = np.sqrt(1 + depth**2)
    wall_q = flux_by_quadrature(0.5, depth, -1, 0)
    corner_q = flux_by_quadrature(0.5, depth, 0, 1)
    mean_q = sum(2 * r * w * flux_by_quadrature(0.5 * r, depth, 0, 1)
                 for r, w in zip(nodes, weights))
    assert abs(wall_q / wall_flux(depth) - 1) < 1e-6
    assert abs(mean_q / disc_factor(depth) - 1) < 1e-6
    assert abs(corner_q / wall_q / (depth + root) - 1) < 1e-6
    assert abs(mean_q / wall_q / (2 * root) - 1) < 1e-6


def build_hole(depth, rings=140):
    """View factors between wall rings and the bottom (last entry)."""
    grade = 2.5
    t = np.linspace(-1, 1, rings + 1)
    planes = depth / 2 * (1 + np.tanh(grade * t) / np.tanh(grade))
    planes[0], planes[-1] = 0.0, depth
    height = np.diff(planes)
    between = disc_factor(np.abs(planes[:, None] - planes[None, :]))
    exchange = np.zeros((rings + 1, rings + 1))
    exchange[:-1, :-1] = -np.diff(np.diff(between, axis=0), axis=1)
    exchange[:-1, :-1] += np.diag(4 * height)
    to_bottom = np.diff(disc_factor(depth - planes))
    exchange[:-1, -1] = to_bottom
    exchange[-1, :-1] = to_bottom
    area = np.append(4 * height, 1.0)
    direct = np.append(-np.diff(disc_factor(planes)), disc_factor(depth))
    return planes, area, direct / area, exchange / area[:, None]


def solve_flux(hole, sticking):
    """Total flux on each surface, diffuse re-emission of what does not stick."""
    _, area, direct, view = hole
    reflect = (1 - sticking) * np.ones(len(area))
    return np.linalg.solve(np.eye(len(area)) - view * reflect, direct)


def fly_particles(depth, sticking, band_top, count, rng):
    """Monte Carlo: particles stuck on the bottom and on the wall below band_top."""
    radius = 0.5 * np.sqrt(rng.random(count))
    angle = 2 * np.pi * rng.random(count)
    x, y, z = radius * np.cos(angle), radius * np.sin(angle), np.zeros(count)
    sin2 = rng.random(count)
    psi = 2 * np.pi * rng.random(count)
    dx, dy = np.sqrt(sin2) * np.cos(psi), np.sqrt(sin2) * np.sin(psi)
    dz = np.sqrt(1 - sin2)
    stuck_bottom = stuck_band = 0
    while len(x):
        qa = np.maximum(dx**2 + dy**2, 1e-300)
        qb = x * dx + y * dy
        qc = np.minimum(x**2 + y**2 - 0.25, 0)
        path = (-qb + np.sqrt(qb**2 - qa * qc)) / qa
        z_hit = z + path * dz
        on_bottom = z_hit >= depth
        path[on_bottom] = (depth - z[on_bottom]) / dz[on_bottom]
        x, y = x + path * dx, y + path * dy
        z = np.where(on_bottom, depth, z_hit)
        sticks = rng.random(len(x)) < sticking
        stuck_bottom += np.sum(sticks & on_bottom)
        stuck_band += np.sum(sticks & ~on_bottom & (z > band_top))
        keep = ~sticks & (z > 0)
        x, y, z, on_bottom = x[keep], y[keep], z[keep], on_bottom[keep]
        sin2 = rng.random(len(x))
        psi = 2 * np.pi * rng.random(len(x))
        normal, side = np.sqrt(1 - sin2), np.sqrt(sin2)
        r = np.maximum(np.hypot(x, y), 1e-12)
        nx, ny = -x / r, -y / r
        dx = np.where(on_bottom, side * np.cos(psi),
                      normal * nx - side * np.cos(psi) * ny)
        dy = np.where(on_bottom, side * np.sin(psi),
                      normal * ny + side * np.cos(psi) * nx)
        dz = np.where(on_bottom, -normal, side * np.sin(psi))
    return stuck_bottom, stuck_band


# Flux-balance solver against particle flights
test_hole = build_hole(5.0)
test_flux = solve_flux(test_hole, 0.5)
first = np.searchsorted(test_hole[0], 4.5)
flights = 1000000
hits = fly_particles(5.0, 0.5, test_hole[0][first], flights,
                     np.random.default_rng(7))
expected = (0.5 * test_flux[-1] * flights,
            0.5 * np.sum((test_hole[1] * test_flux)[first:-1]) * flights)
for found, model in zip(hits, expected):
    # five standard deviations, plus 1 % for treating the bottom as one disc
    assert abs(found / model - 1) < 5 / np.sqrt(model) + 0.01

# Worked example: rough dimensions of a DRAM-capacitor type of hole
diameter_nm, depth_nm = 100.0, 2000.0
pressure_torr, temperature, molar_mass = 0.1, 573.0, 100.0
sites_nm2, molecule_nm, film_nm, narrow_bottom_nm = 4.0, 0.6, 5.0, 70.0
a = depth_nm / diameter_nm
hole = build_hole(a)
planes = hole[0]
middle = (planes[1:] + planes[:-1]) / 2

pressure = pressure_torr * const.torr
thermal = const.k * temperature
mass = molar_mass * 1e-3 / const.N_A
arrival = pressure / np.sqrt(2 * np.pi * mass * thermal) * 1e-18
free_path_um = 1e6 * thermal / (np.sqrt(2) * np.pi
                                * (molecule_nm * 1e-9)**2 * pressure)
speed = np.sqrt(8 * thermal / (np.pi * mass))
transit_us = 1e6 * (depth_nm * 1e-9)**2 / (diameter_nm * 1e-9 * speed / 3)
unit_time_ms = 1e3 * sites_nm2 / arrival

bottom, wall = disc_factor(a), wall_flux(a)
equal_depth = brentq(lambda x: wall_flux(x) - bottom, 1e-6, a)
equal_estimate = (a * a / 2) ** (1 / 3)
assert abs(equal_estimate / equal_depth - 1) < 0.03
assert np.all(np.diff(wall_flux(np.linspace(0, a, 500))) < 0)
assert abs(bottom / wall / (2 * a) - 1) < 0.01

# Taper: opening unchanged, bottom narrower
bottom_radius = 0.5 * narrow_bottom_nm / diameter_nm
tilt = np.arctan((0.5 - bottom_radius) / a)
taper_bottom = flux_by_quadrature(bottom_radius, a, 0, 1)
taper_wall = flux_by_quadrature(bottom_radius, a, -np.cos(tilt), np.sin(tilt))
taper_ratio = taper_bottom / taper_wall
assert abs(taper_ratio / (2 * a) - 1) < 0.01

# Sticking below one
sticking_rows = []
for s in (1.0, 0.99, 0.9, 0.5, 0.1, 0.01):
    flux = solve_flux(hole, s)
    low = np.argmin(flux[:-1])
    estimate = 1 / (1 / (2 * a) + (1 - s) / 2)
    ratio = flux[-1] / flux[-2]
    assert ratio > 1
    if s >= 0.9:
        # the estimate is of first order in 1 - s
        assert abs(estimate / ratio - 1) < 0.02 + (1 - s)
    sticking_rows.append((s, ratio, estimate, flux[-1] / flux[low],
                          (a - middle[low]) * diameter_nm))


def expose(step):
    """Self-limiting dose with s = 1 - theta; time unit = sites / arrival."""
    _, area, direct, _ = hole
    theta = np.zeros(len(area))
    time, taken, count = 0.0, 0.0, 0
    history = [(0.0, 0.0, 0.0)]
    while theta[:-1].min() < 0.5:
        count += 1
        assert count < 6000
        dt = step**2 * (2 * count - 1)
        flux = solve_flux(hole, 1 - theta)
        taken += dt * (1 - np.sum(area * direct * theta * flux))
        theta = 1 - (1 - theta) * np.exp(-flux * dt)
        time += dt
        history.append((time, theta[-1], theta[-2]))
    return np.array(history), theta, taken, np.sum(area * theta)


coarse = expose(0.04)
fine, theta_end, taken, stored = expose(0.02)
half_bottom = np.interp(0.5, fine[:, 1], fine[:, 0])
half_last = fine[-1, 0]
assert abs(coarse[0][-1, 0] / half_last - 1) < 0.02
# particle balance; the flux is held fixed within each time step
assert abs(taken / stored - 1) < 0.03
assert half_bottom < half_last
last_height = (a - middle[np.argmin(theta_end[:-1])]) * diameter_nm

print(f"Opening diameter {diameter_nm:.0f} nm, depth {depth_nm:.0f} nm")
print(f"Aspect ratio a = {a:.1f}")
print(f"Pressure {pressure_torr} Torr, temperature {temperature:.0f} K")
print(f"Molar mass {molar_mass:.0f} g/mol, sites {sites_nm2:.1f} per nm2")
print(f"Bottom mean flux / opening flux: {bottom:.4e}")
print(f"  deep-hole form 1/(4a^2): {1 / (4 * a * a):.4e}")
print(f"Adjoining wall flux / opening flux: {wall:.4e}")
print(f"  deep-hole form 1/(8a^3): {1 / (8 * a**3):.4e}")
print(f"Mean bottom / adjoining wall: {bottom / wall:.3f}")
print(f"Corner bottom / corner wall: {a + np.sqrt(1 + a * a):.3f}")
print(f"Deep-hole ratio 2a: {2 * a:.3f}")
print(f"For a = 1: mean ratio {disc_factor(1.0) / wall_flux(1.0):.3f}, "
      f"corner ratio {1 + np.sqrt(2):.3f}")
print(f"Arrival rate at opening: {arrival:.3e} per nm2 per s")
print(f"Direct arrival at bottom: {arrival * bottom:.2f} per nm2 per s")
print(f"Direct arrival at adjoining wall: {arrival * wall:.3f} per nm2 per s")
print(f"Wall flux equals bottom flux at depth {equal_depth * diameter_nm:.0f} nm")
print(f"  estimate (a^2/2)^(1/3) D: {equal_estimate * diameter_nm:.0f} nm")
print(f"Share of wall below that depth: {100 * (1 - equal_depth / a):.1f} %")
print("Sticking s: bottom/adjoining wall, estimate near s=1,")
print("            bottom/thinnest wall, height of thinnest wall")
for s, ratio, estimate, lowest, height in sticking_rows:
    shown = f"{estimate:.2f}" if s >= 0.9 else "not used"
    print(f"  s={s:.2f}: {ratio:.4f}, {shown}, {lowest:.4f}, {height:.1f} nm")
print("Self-limiting dose with initial sticking 1:")
print(f"  sites / arrival rate at opening: {1e3 * unit_time_ms:.2f} us")
for level in (0.01, 0.1, 0.5):
    wall_level = np.interp(level, fine[:, 1], fine[:, 2])
    when = np.interp(level, fine[:, 1], fine[:, 0]) * unit_time_ms
    print(f"  bottom coverage {level:.2f} at {when:.3f} ms: "
          f"adjoining wall {wall_level:.5f}, ratio {level / wall_level:.2f}")
print(f"  last wall spot half covered at {half_last * unit_time_ms:.3f} ms")
print(f"  its height above the bottom: {last_height:.1f} nm")
print(f"Taper to {narrow_bottom_nm:.0f} nm bottom, tilt "
      f"{np.degrees(tilt):.3f} deg: corner ratio {taper_ratio:.3f}")
print(f"Mean free path ({molecule_nm} nm molecules): {free_path_um:.0f} um")
print(f"Diffusive transit time of the hole: {transit_us:.3f} us")
narrowed = depth_nm / (diameter_nm - 2 * film_nm)
print(f"Aspect ratio with {film_nm:.0f} nm film on the wall: {narrowed:.2f}")
print("success")
```

Printed output:

```
Opening diameter 100 nm, depth 2000 nm
Aspect ratio a = 20.0
Pressure 0.1 Torr, temperature 573 K
Molar mass 100 g/mol, sites 4.0 per nm2
Bottom mean flux / opening flux: 6.2422e-04
  deep-hole form 1/(4a^2): 6.2500e-04
Adjoining wall flux / opening flux: 1.5586e-05
  deep-hole form 1/(8a^3): 1.5625e-05
Mean bottom / adjoining wall: 40.050
Corner bottom / corner wall: 40.025
Deep-hole ratio 2a: 40.000
For a = 1: mean ratio 2.828, corner ratio 2.414
Arrival rate at opening: 1.467e+05 per nm2 per s
Direct arrival at bottom: 91.60 per nm2 per s
Direct arrival at adjoining wall: 2.287 per nm2 per s
Wall flux equals bottom flux at depth 579 nm
  estimate (a^2/2)^(1/3) D: 585 nm
Share of wall below that depth: 71.0 %
Sticking s: bottom/adjoining wall, estimate near s=1,
            bottom/thinnest wall, height of thinnest wall
  s=1.00: 40.0201, 40.00, 40.0201, 0.5 nm
  s=0.99: 33.2393, 33.33, 34.6316, 43.9 nm
  s=0.90: 12.9520, 13.33, 26.4324, 135.3 nm
  s=0.50: 3.0839, not used, 12.5871, 235.9 nm
  s=0.10: 1.3561, not used, 2.6629, 268.8 nm
  s=0.01: 1.0174, not used, 1.0219, 52.4 nm
Self-limiting dose with initial sticking 1:
  sites / arrival rate at opening: 27.26 us
  bottom coverage 0.01 at 0.418 ms: adjoining wall 0.00028, ratio 35.40
  bottom coverage 0.10 at 3.492 ms: adjoining wall 0.00573, ratio 17.46
  bottom coverage 0.50 at 12.589 ms: adjoining wall 0.12289, ratio 4.07
  last wall spot half covered at 17.530 ms
  its height above the bottom: 43.9 nm
Taper to 70 nm bottom, tilt 0.430 deg: corner ratio 40.019
Mean free path (0.6 nm molecules): 371 um
Diffusive transit time of the hole: 0.345 us
Aspect ratio with 5 nm film on the wall: 22.22
success
```
